# Width of the tunnelling current spot under a parabolic tip: a program that tests the result

```python
"""Current spot under a parabolic tunnelling tip.
Result under test: full width at half maximum = 2*sqrt(R*ln(2)/kappa).
R: apex radius (nm); kappa: amplitude decay constant (1/nm);
d: apex gap (nm); r: lateral distance (nm); s: local gap (nm).
The current decays as exp(-2*kappa*s), with s = d + r^2/(2R).
Further tests size sideways spreading, transverse momenta, image
forces, bias, temperature and the shape of the apex.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma, expit

R = 1.0
kappa = 10.0
d = 0.5
bias = 0.1             # V
temperature = 300.0    # K
set_current = 1e-9     # A
band_depth = 5.0       # eV, Fermi level above the band bottom

# hbar^2/(2m) in eV nm^2 and e^2/(4 pi eps0) in eV nm
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
thermal = const.k * temperature / const.e
barrier = kinetic * kappa**2
k_fermi = np.sqrt(band_depth / kinetic)


def parabola_gap(r, radius=R):
    return d + r**2 / (2 * radius)


def transmission(gap, decay=kappa):
    """Square barrier: match wave and slope at both faces."""
    e = np.exp(-decay * gap)
    ik = 1j * k_fermi
    matrix = np.array([[-1, 1, e, 0],
                       [ik, -decay, decay * e, 0],
                       [0, e, 1, -1],
                       [0, -decay * e, decay, -ik]], dtype=complex)
    rhs = np.array([1, ik, 0, 0], dtype=complex)
    return abs(np.linalg.solve(matrix, rhs)[3])**2


def full_width(density):
    """Twice the radius at which a density falls to half its peak."""
    peak = density(0.0)
    return 2 * brentq(lambda r: density(r) / peak - 0.5, 1e-6, 0.9)


def width_formula(radius, decay):
    return 2 * np.sqrt(radius * np.log(2) / decay)


# Width from the matched barrier, and its scaling with R and kappa.
# Tolerance: multiple reflections are of relative order exp(-2 kappa d).
width = width_formula(R, kappa)
width_matched = full_width(lambda r: transmission(parabola_gap(r)))
for radius in (0.5, 1.0, 2.0, 4.0):
    for decay in (10.0, 20.0):
        found = full_width(
            lambda r: transmission(parabola_gap(r, radius), decay))
        assert abs(found / width_formula(radius, decay) - 1) < 5e-4

# Effective area and the share of current inside the half-maximum radius.
def ring(r):
    return 2 * np.pi * r * transmission(parabola_gap(r)) / transmission(d)


area = np.pi * R / kappa
area_matched = quad(ring, 0, 2.5, epsabs=1e-10)[0]
share = quad(ring, 0, width / 2, epsabs=1e-10)[0] / area_matched
assert abs(area_matched / area - 1) < 1e-3
assert abs(share - 0.5) < 1e-3

# Spot on the sample: shortest path from each sample point to the tip.
def shortest_path(r):
    if r == 0:
        return d
    best = minimize_scalar(
        lambda u: np.hypot(u - r, parabola_gap(u)),
        bounds=(0, r), method="bounded", options={"xatol": 1e-9})
    return best.fun


width_sample = width_formula(R + d, kappa)
width_path = full_width(lambda r: np.exp(-2 * kappa * shortest_path(r)))
# Tolerance: quartic terms of the path are neglected in the formula.
assert abs(width_path / width_sample - 1) < 0.02


def s_wave_width(decay):
    """Width at the sample of the density of exp(-decay*rho)/rho."""
    height = R + d

    def density(r):
        rho = np.hypot(r, height)
        return np.exp(-2 * decay * (rho - height)) / rho**2
    return full_width(density)


width_wave = s_wave_width(kappa)
# Tolerances: corrections of order 1/(decay*(R+d)) fall as decay grows.
assert abs(width_wave / width_sample - 1) < 0.04
assert abs(s_wave_width(10 * kappa)
           / width_formula(R + d, 10 * kappa) - 1) < 0.005

# Transverse momenta at the Fermi level, equal weight for each state.
def transverse_current(gap):
    return quad(lambda k: k * np.exp(
        -2 * gap * (np.hypot(kappa, k) - kappa)), 0, k_fermi)[0] \
        * np.exp(-2 * kappa * gap)


width_transverse = full_width(
    lambda r: transverse_current(parabola_gap(r)))
decay_transverse = kappa + 1 / (2 * d)
assert width_transverse < width
# Tolerance: 1/s is the leading prefactor and varies across the spot.
assert abs(width_transverse
           / width_formula(R, decay_transverse) - 1) < 0.02

# Image forces between two metal planes.
def image_energy(x, gap):
    a = x / gap
    return coulomb / (2 * gap) * (
        np.euler_gamma + 0.5 * (digamma(a) + digamma(1 - a)))


orders = np.arange(1, 100001)
x_test = 0.3 * d
image_sum = -coulomb / 2 * (1 / (2 * x_test) + np.sum(
    orders * d / ((orders * d)**2 - x_test**2) - 1 / (orders * d)))
assert abs(image_sum / image_energy(x_test, d) - 1) < 1e-7


def image_action(gap):
    edge = brentq(lambda x: barrier + image_energy(x, gap),
                  1e-5 * gap, 0.5 * gap)
    return 2 * quad(lambda x: np.sqrt(max(
        barrier + image_energy(x, gap), 0) / kinetic),
        edge, gap / 2, epsabs=1e-9)[0]


width_image = full_width(
    lambda r: np.exp(-2 * (image_action(parabola_gap(r))
                           - image_action(d))))
middle_barrier = barrier + image_energy(d / 2, d)
width_naive = width_formula(R, np.sqrt(middle_barrier / kinetic))
assert abs(width_image - width) < abs(width_naive - width)

# Bias and temperature: tilted barrier, energies from the tip Fermi level.
energy = np.linspace(-0.9, 0.8, 3401)
window = expit(-energy / thermal) - expit(-(energy + bias) / thermal)
mean_root = 2 / (3 * bias) * ((barrier - energy)**1.5
                              - (barrier - energy - bias)**1.5)


def biased_current(gap):
    decay = mean_root / np.sqrt(kinetic)
    return np.sum(window * np.exp(-2 * decay * gap))


width_biased = full_width(lambda r: biased_current(parabola_gap(r)))
assert abs(width_biased / width - 1) < 0.02

# Spherical apex with the same radius.
width_sphere = full_width(lambda r: transmission(
    d + R - np.sqrt(R**2 - r**2)))
assert abs(width_sphere / width - 1) < 0.02


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


def show_shift(label, value):
    change = 100 * (value / width - 1)
    print(f"{label}: {value:.4f} nm ({change:+.1f} % from formula)")


show("Apex radius R", R, "nm")
show("Amplitude decay constant kappa", kappa, "1/nm")
show("Apex gap d", d, "nm")
show("Bias", bias, "V")
show("Temperature", temperature, "K")
show("Set current", set_current * 1e9, "nA")
show("Band depth", band_depth, "eV")
show("Barrier height from kappa", barrier, "eV")
show("kappa times d", kappa * d, "(no unit)")
show("Current factor exp(-2 kappa d)", np.exp(-2 * kappa * d), "(no unit)")
show("Current drop for 0.1 nm more gap",
     transmission(d) / transmission(d + 0.1), "times")
show("Half-maximum radius", width / 2, "nm")
show("Full width, formula", width, "nm")
show("Full width, formula", width * 10, "angstrom")
show("Full width, matched barrier", width_matched, "nm")
show("Gap increase at half maximum", parabola_gap(width / 2) - d, "nm")
for radius in (0.1, 0.2, 0.3, 0.4, 0.5):
    ratio = transmission(parabola_gap(radius)) / transmission(d)
    print(f"r = {radius:.1f} nm: gap {parabola_gap(radius):.4f} nm, "
          f"relative current density {ratio:.4f}")
show("Effective area, formula", area, "nm^2")
show("Effective area, matched barrier", area_matched, "nm^2")
show("Current share inside half-maximum radius", 100 * share, "%")
show("Peak current density", set_current / (area * 1e-14), "A/cm^2", 3)
show("Mean field in the apex gap", bias / (d * 1e-7) / 1e6, "MV/cm")
show("Width if 10 per nm is the current decay constant",
     width_formula(R, kappa / 2), "nm")
show("Barrier height in that reading", kinetic * (kappa / 2)**2, "eV")
print("Widths with one neglected effect included at a time:")
show_shift("Sample spot, formula with R+d", width_sample)
show_shift("Sample spot, shortest paths", width_path)
show_shift("Sample spot, s-wave", width_wave)
show_shift("Transverse momenta", width_transverse)
show_shift("Image forces", width_image)
show_shift("Naive image estimate from mid-gap barrier", width_naive)
show_shift("Bias and temperature", width_biased)
show_shift("Spherical apex", width_sphere)
show("Mid-gap barrier with image forces", middle_barrier, "eV")
show("Mid-gap lowering by image forces", barrier - middle_barrier, "eV")
print("PASS")
```

Running it gives:

```
Apex radius R: 1 nm
Amplitude decay constant kappa: 10 1/nm
Apex gap d: 0.5 nm
Bias: 0.1 V
Temperature: 300 K
Set current: 1 nA
Band depth: 5 eV
Barrier height from kappa: 3.81 eV
kappa times d: 5 (no unit)
Current factor exp(-2 kappa d): 4.54e-05 (no unit)
Current drop for 0.1 nm more gap: 7.388 times
Half-maximum radius: 0.2633 nm
Full width, formula: 0.5266 nm
Full width, formula: 5.266 angstrom
Full width, matched barrier: 0.5266 nm
Gap increase at half maximum: 0.03466 nm
r = 0.1 nm: gap 0.5050 nm, relative current density 0.9048
r = 0.2 nm: gap 0.5200 nm, relative current density 0.6703
r = 0.3 nm: gap 0.5450 nm, relative current density 0.4066
r = 0.4 nm: gap 0.5800 nm, relative current density 0.2019
r = 0.5 nm: gap 0.6250 nm, relative current density 0.0821
Effective area, formula: 0.3142 nm^2
Effective area, matched barrier: 0.3142 nm^2
Current share inside half-maximum radius: 50 %
Peak current density: 3.18e+05 A/cm^2
Mean field in the apex gap: 2 MV/cm
Width if 10 per nm is the current decay constant: 0.7447 nm
Barrier height in that reading: 0.9525 eV
Widths with one neglected effect included at a time:
Sample spot, formula with R+d: 0.6449 nm (+22.5 % from formula)
Sample spot, shortest paths: 0.6510 nm (+23.6 % from formula)
Sample spot, s-wave: 0.6280 nm (+19.3 % from formula)
Transverse momenta: 0.5016 nm (-4.7 % from formula)
Image forces: 0.5837 nm (+10.9 % from formula)
Naive image estimate from mid-gap barrier: 0.6339 nm (+20.4 % from formula)
Bias and temperature: 0.5267 nm (+0.0 % from formula)
Spherical apex: 0.5220 nm (-0.9 % from formula)
Mid-gap barrier with image forces: 1.814 eV
Mid-gap lowering by image forces: 1.996 eV
PASS
```
